# A neutral interface dipole shifts threshold without net oxide charge: a program that tests the result

```python
"""
Result under test: a neutral double layer in a gate insulator shifts the
threshold by -4 pi k sigma d / eps_d and leaves the outside field unchanged
at fixed semiconductor surface potential.  A net charge sheet instead gives
a shift that grows with the insulator thickness between sheet and gate.

k = e^2/(4 pi epsilon_0) in eV angstrom; sigma = charge density of either
face of the layer; d = face separation; eps_d = permittivity between faces.
The positive face lies on the semiconductor side.  The coordinate z is zero
at the semiconductor surface and increases toward the gate.
Energies are in eV, lengths in angstrom, charge in elementary charges.
Thresholds come from a finite-volume solution of the nonlinear Poisson
equation in the semiconductor and insulator together.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10
FOUR_PI_K = 4 * np.pi * COULOMB
HARTREE = const.physical_constants["Hartree energy in eV"][0]
TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e
ACCEPTORS, INTRINSIC = 1e-6, 1e-14
EPS_SEMI, EPS_IN, EPS_D, EPS_OUT = 12.0, 4.0, 10.0, 20.0
T_IN, D, T_OUT = 10.0, 2.0, 20.0
SIGMA = 0.01
STEP = 0.05
SEMI_DEPTH = 2000.0
PSI_THRESHOLD = 2 * KT * np.log(ACCEPTORS / INTRINSIC)


class Stack:
    """Mesh, permittivities and fixed inserted charge of one gate stack."""

    def __init__(self, t_in, t_out, kind="none", net_charge=0.0):
        semi = -SEMI_DEPTH * np.linspace(1, 0, 401) ** 2
        count = int(round((t_in + D + t_out) / STEP))
        self.z = np.concatenate([semi, STEP * np.arange(1, count + 1)])
        self.surface = len(semi) - 1
        self.h = np.diff(self.z)
        self.mid = (self.z[1:] + self.z[:-1]) / 2
        self.eps = np.select(
            [self.mid < 0, self.mid < t_in, self.mid < t_in + D],
            [EPS_SEMI, EPS_IN, EPS_D], EPS_OUT)
        self.width = np.zeros(len(self.z))
        semi_h = np.where(self.mid < 0, self.h, 0.0)
        self.width[:-1] += semi_h / 2
        self.width[1:] += semi_h / 2
        self.fixed = np.zeros(len(self.z))
        first = np.argmin(abs(self.z - t_in))
        second = np.argmin(abs(self.z - t_in - D))
        if kind == "dipole":
            self.fixed[first], self.fixed[second] = SIGMA, -SIGMA
        elif kind == "charge":
            self.fixed[second] = net_charge
        elif kind == "spread":
            u = self.z[first:second + 1] - t_in
            self.fixed[first:second + 1] = STEP * spread_density(u)
        self.t_in, self.t_out = t_in, t_out

    def carriers(self, phi):
        holes = ACCEPTORS * np.exp(-phi / KT)
        electrons = INTRINSIC**2 / ACCEPTORS * np.exp(phi / KT)
        return holes, electrons

    def semi_charge(self, phi):
        holes, electrons = self.carriers(phi)
        doping = ACCEPTORS - INTRINSIC**2 / ACCEPTORS
        return (holes - electrons - doping) * self.width

    def solve(self, gate):
        """Potential with zero in the bulk and the value gate at the gate."""
        phi = np.where(self.z > 0, PSI_THRESHOLD, 0.0)
        near = (self.z <= 0) & (self.z > -350)
        phi[near] = PSI_THRESHOLD * (1 + self.z[near] / 350) ** 2
        phi[-1] = gate
        c = self.eps / self.h
        for _ in range(3000):
            holes, electrons = self.carriers(phi)
            source = FOUR_PI_K * (self.semi_charge(phi) + self.fixed)
            flux = c * np.diff(phi)
            residual = np.diff(flux) + source[1:-1]
            screening = FOUR_PI_K * (holes + electrons) / KT * self.width
            bands = np.zeros((3, len(phi) - 2))
            bands[0, 1:] = c[1:-1]
            bands[1] = -(c[1:] + c[:-1]) - screening[1:-1]
            bands[2, :-1] = c[1:-1]
            change = solve_banded((1, 1), bands, -residual)
            largest = np.max(abs(change[:self.surface]))
            damping = min(1.0, 2 * KT / max(largest, 1e-30))
            phi[1:-1] += damping * change
            if np.max(abs(change)) < 1e-9:
                return phi
        raise RuntimeError("Poisson solver did not converge")

    def threshold(self):
        def excess(gate):
            return self.solve(gate)[self.surface] - PSI_THRESHOLD
        return brentq(excess, 0.2, 2.5, xtol=1e-10)

    def fields(self, phi):
        """Field at the middle of inner oxide, dipole layer, outer oxide."""
        places = [self.t_in / 2, self.t_in + D / 2,
                  self.t_in + D + self.t_out / 2]
        electric = -np.diff(phi) / self.h
        return np.array([electric[np.argmin(abs(self.mid - p))]
                         for p in places])


def spread_density(u):
    """Neutral profile with total positive charge SIGMA in its first half."""
    return SIGMA * np.pi / D * np.sin(2 * np.pi * u / D)


# Threshold and fields of the reference stack.
shift_formula = -FOUR_PI_K * SIGMA * D / EPS_D
plain = Stack(T_IN, T_OUT)
dipole = Stack(T_IN, T_OUT, "dipole")
vt_plain, vt_dipole = plain.threshold(), dipole.threshold()
phi_plain, phi_dipole = plain.solve(vt_plain), dipole.solve(vt_dipole)
field_plain, field_dipole = plain.fields(phi_plain), dipole.fields(phi_dipole)
shift_numeric = vt_dipole - vt_plain
assert abs(shift_numeric - shift_formula) < 1e-6
assert np.max(abs((field_dipole - field_plain)[[0, 2]])) < 1e-6
inside_change = field_dipole[1] - field_plain[1]
assert abs(inside_change - FOUR_PI_K * SIGMA / EPS_D) < 1e-6

# Independent analytic first integral for the semiconductor at threshold.
electric_thickness = T_IN / EPS_IN + D / EPS_D + T_OUT / EPS_OUT
qs_formula = -np.sqrt(2 * EPS_SEMI * ACCEPTORS * PSI_THRESHOLD / FOUR_PI_K)
qs_numeric = plain.semi_charge(phi_plain).sum()
vt_formula = PSI_THRESHOLD - FOUR_PI_K * qs_formula * electric_thickness
assert abs(qs_numeric / qs_formula - 1) < 0.01
assert abs(vt_plain - vt_formula) < 0.005

# A spread neutral profile: the first moment sets the shift.
spread = Stack(T_IN, T_OUT, "spread")
shift_spread = spread.threshold() - vt_plain
moment = quad(lambda u: u * spread_density(u), 0, D)[0]
spread_formula = FOUR_PI_K * moment / EPS_D
centroid_formula = -FOUR_PI_K * SIGMA * (D / 2) / EPS_D
assert abs(shift_spread / spread_formula - 1) < 0.005
assert abs(spread_formula / centroid_formula - 1) < 1e-8

# A net sheet with the same shift in the reference stack.
net_charge = -shift_formula * EPS_OUT / (FOUR_PI_K * T_OUT)
charged = Stack(T_IN, T_OUT, "charge", net_charge)
vt_charged = charged.threshold()
field_charged = charged.fields(charged.solve(vt_charged))
charge_field_change = field_charged - field_plain
assert abs(charge_field_change[0]) < 1e-6
assert abs(charge_field_change[2]
           - FOUR_PI_K * net_charge / EPS_OUT) < 1e-6

# Thickness dependence distinguishes the two, if the outer oxide is varied.
thickness_rows = []
for t_in, t_out in [(10.0, 20.0), (10.0, 40.0), (20.0, 20.0)]:
    base = Stack(t_in, t_out).threshold()
    dip = Stack(t_in, t_out, "dipole").threshold() - base
    net = Stack(t_in, t_out, "charge", net_charge).threshold() - base
    assert abs(dip - shift_formula) < 1e-6
    assert abs(net + FOUR_PI_K * net_charge * t_out / EPS_OUT) < 1e-6
    thickness_rows.append((t_in, t_out, dip, net))

# At fixed gate voltage the electrode charges, and so the field, change.
phi_fixed = dipole.solve(vt_plain)
phi_equivalent = plain.solve(vt_plain - shift_formula)
field_fixed = dipole.fields(phi_fixed)
field_equivalent = plain.fields(phi_equivalent)
assert np.max(abs((phi_fixed - phi_equivalent)[:plain.surface + 1])) < 1e-6
assert np.max(abs((field_fixed - field_equivalent)[[0, 2]])) < 1e-6
qs_fixed = dipole.semi_charge(phi_fixed).sum()
delta_qs = qs_fixed - qs_numeric
outside_change = (field_fixed - field_plain)[[0, 2]]
electrode_field = FOUR_PI_K * delta_qs / np.array([EPS_IN, EPS_OUT])
assert np.max(abs(outside_change - electrode_field)) < 1e-6
assert abs(outside_change[0]) > 0.001

# Discrete pairs: direct Coulomb sum against the lateral harmonic series.
# The smooth radial window removes edge noise; its error is below 1 percent.
spacing = 1 / np.sqrt(SIGMA)
window = 40 * spacing
wave = 2 * np.pi / spacing
sites = spacing * np.arange(-160, 161)
site_x, site_y = np.meshgrid(sites, sites)


def pair_lattice_field(offset, distance):
    r2 = (site_x - offset) ** 2 + (site_y - offset) ** 2
    far = distance + D
    pair = distance / (r2 + distance**2) ** 1.5 - far / (r2 + far**2) ** 1.5
    return COULOMB / EPS_IN * np.sum(pair * np.exp(-r2 / (2 * window**2)))


def harmonic_series(distance, order=8):
    """Top-minus-hollow field from all lateral waves up to the given order."""
    m, n = np.meshgrid(np.arange(-order, order + 1),
                       np.arange(-order, order + 1))
    g = wave * np.sqrt(m**2 + n**2)
    contrast = 1 - np.cos(np.pi * (m + n))
    terms = contrast * np.exp(-g * distance) * (1 - np.exp(-g * D))
    return FOUR_PI_K * SIGMA / (2 * EPS_IN) * terms.sum()


lattice_rows = []
for distance in (5.0, 10.0):
    direct = (pair_lattice_field(0.0, distance)
              - pair_lattice_field(spacing / 2, distance))
    series = harmonic_series(distance)
    leading = (4 * FOUR_PI_K * SIGMA / EPS_IN * np.exp(-wave * distance)
               * (1 - np.exp(-wave * D)))
    assert abs(direct / series - 1) < 0.01
    lattice_rows.append((distance, direct, series, leading))
leading_errors = [abs(row[3] / row[1] - 1) for row in lattice_rows]
assert leading_errors[1] < 0.01
assert leading_errors[1] < leading_errors[0]

# Finite uniform disc without electrodes: integrate the field of its rings.
radius, axis_distance = 1000.0, 10.0


def ring_pair(r):
    near, far = axis_distance, axis_distance + D
    return r * (near / (r*r + near**2)**1.5 - far / (r*r + far**2)**1.5)


ring_integral = quad(ring_pair, 0, radius, points=[10, 30, 100, 300],
                     epsabs=1e-12, limit=300)[0]
disc_direct = 2 * np.pi * COULOMB * SIGMA / EPS_IN * ring_integral
disc_formula = 2 * np.pi * COULOMB * SIGMA * D / (EPS_IN * radius)
assert abs(disc_direct / disc_formula - 1) < 0.01

print(f"Coulomb constant k: {COULOMB:.4f} eV angstrom")
print(f"temperature: {TEMPERATURE:.0f} K; kT: {KT:.5f} eV")
print(f"acceptors: {ACCEPTORS:.1e}; intrinsic: {INTRINSIC:.1e} angstrom^-3")
print(f"permittivity semiconductor: {EPS_SEMI:.0f} (no unit)")
print(f"permittivity inner, dipole, outer: "
      f"{EPS_IN:.0f}, {EPS_D:.0f}, {EPS_OUT:.0f} (no unit)")
print(f"thickness inner, dipole, outer: "
      f"{T_IN:.0f}, {D:.0f}, {T_OUT:.0f} angstrom")
print(f"face charge sigma: {SIGMA:.4f} e/angstrom^2")
print(f"electrical thickness T: {electric_thickness:.3f} angstrom")
print(f"threshold surface energy 2 psi_B: {PSI_THRESHOLD:.4f} eV")
print(f"semiconductor charge, solver: {qs_numeric:.4e} e/angstrom^2")
print(f"semiconductor charge, formula: {qs_formula:.4e} e/angstrom^2")
print(f"plain threshold, solver: {vt_plain:.4f} eV")
print(f"plain threshold, formula: {vt_formula:.4f} eV")
print(f"dipole threshold, solver: {vt_dipole:.4f} eV")
print(f"dipole shift, solver: {shift_numeric:.4f} eV")
print(f"dipole shift, formula: {shift_formula:.4f} eV")
print(f"dipole shift converted: {shift_formula / HARTREE:.5f} hartree")
print("fields at threshold: inner, dipole layer, outer [eV/angstrom]")
for label, values in [("plain", field_plain), ("dipole", field_dipole),
                      ("net charge", field_charged)]:
    print(f"  {label}: " + ", ".join(f"{v:.5f}" for v in values))
print(f"inside field change by dipole: {inside_change:.5f} eV/angstrom")
print(f"spread-layer shift, solver: {shift_spread:.4f} eV")
print(f"spread-layer shift, formula: {spread_formula:.4f} eV")
print(f"equivalent net charge: {net_charge:.5f} e/angstrom^2")
print("inner, outer [angstrom]; dipole, net-charge shift [eV]")
for t_in, t_out, dip, net in thickness_rows:
    print(f"  {t_in:.0f}, {t_out:.0f}; {dip:.4f}, {net:.4f}")
print(f"fixed gate energy for comparison: {vt_plain:.4f} eV")
print(f"equivalent plain gate energy: {vt_plain - shift_formula:.4f} eV")
print(f"surface energy with dipole: {phi_fixed[dipole.surface]:.4f} eV")
print(f"semiconductor charge with dipole: {qs_fixed:.4e} e/angstrom^2")
print(f"inner field with dipole: {field_fixed[0]:.5f} eV/angstrom")
print(f"outer field with dipole: {field_fixed[2]:.5f} eV/angstrom")
print(f"lattice spacing: {spacing:.1f} angstrom")
print(f"lateral decay length: {1 / wave:.3f} angstrom")
print("top-hollow field: direct sum, full series, leading term")
for (distance, direct, series, leading), error in zip(lattice_rows,
                                                      leading_errors):
    print(f"  at {distance:.0f} angstrom: {direct:.3e}, {series:.3e}, "
          f"{leading:.3e} eV/angstrom")
    print(f"  error of leading term: {100 * error:.2f} percent")
print(f"disc radius: {radius:.0f}; distance: {axis_distance:.0f} angstrom")
print(f"disc fringe field, integral: {disc_direct:.3e} eV/angstrom")
print(f"disc fringe field, formula: {disc_formula:.3e} eV/angstrom")
print("all good")
```

Running it gives:

```
Coulomb constant k: 14.3996 eV angstrom
temperature: 300 K; kT: 0.02585 eV
acceptors: 1.0e-06; intrinsic: 1.0e-14 angstrom^-3
permittivity semiconductor: 12 (no unit)
permittivity inner, dipole, outer: 4, 10, 20 (no unit)
thickness inner, dipole, outer: 10, 2, 20 angstrom
face charge sigma: 0.0100 e/angstrom^2
electrical thickness T: 3.700 angstrom
threshold surface energy 2 psi_B: 0.9524 eV
semiconductor charge, solver: -3.5542e-04 e/angstrom^2
semiconductor charge, formula: -3.5542e-04 e/angstrom^2
plain threshold, solver: 1.1904 eV
plain threshold, formula: 1.1904 eV
dipole threshold, solver: 0.8285 eV
dipole shift, solver: -0.3619 eV
dipole shift, formula: -0.3619 eV
dipole shift converted: -0.01330 hartree
fields at threshold: inner, dipole layer, outer [eV/angstrom]
  plain: -0.01608, -0.00643, -0.00322
  dipole: -0.01608, 0.17452, -0.00322
  net charge: -0.01608, -0.00643, 0.01488
inside field change by dipole: 0.18095 eV/angstrom
spread-layer shift, solver: -0.1806 eV
spread-layer shift, formula: -0.1810 eV
equivalent net charge: 0.00200 e/angstrom^2
inner, outer [angstrom]; dipole, net-charge shift [eV]
  10, 20; -0.3619, -0.3619
  10, 40; -0.3619, -0.7238
  20, 20; -0.3619, -0.3619
fixed gate energy for comparison: 1.1904 eV
equivalent plain gate energy: 1.5523 eV
surface energy with dipole: 1.0736 eV
semiconductor charge with dipole: -7.1503e-04 e/angstrom^2
inner field with dipole: -0.03235 eV/angstrom
outer field with dipole: -0.00647 eV/angstrom
lattice spacing: 10.0 angstrom
lateral decay length: 1.592 angstrom
top-hollow field: direct sum, full series, leading term
  at 5 angstrom: 5.916e-02, 5.916e-02, 5.594e-02 eV/angstrom
  error of leading term: 5.45 percent
  at 10 angstrom: 2.421e-03, 2.420e-03, 2.417e-03 eV/angstrom
  error of leading term: 0.13 percent
disc radius: 1000; distance: 10 angstrom
disc fringe field, integral: 4.523e-04 eV/angstrom
disc fringe field, formula: 4.524e-04 eV/angstrom
all good
```
